**Pareto-front membership probabilities for precursors with uncertain properties**

The program computes the probability P_i that precursor i is nondominated in volatility, thermal stability and surface reactivity. These are expressed by T_v (1 Torr vapour pressure, low is good), T_d (1% decomposition in 1 s, high is good) and T_r (99% surface reaction in 1 s, low is good). Each temperature is a ratio X/Y of an energy to an entropy-like term, both with Gaussian prediction errors. The program asserts that the temperatures satisfy their defining equations, that the sorting scan agrees with brute force, and that the membership formula agrees with direct sampling. It also asserts the pairwise bounds, the small-error limit, the shortlist bound and the near cancellation of a shared energy bias. For eight model candidates the point front has 5 members and the expected front size is 5.15, but the sampled front equals the point front in only 4.5% of draws. Candidate H, dominated on paper, has P = 0.68, while the nominally nondominated F has P = 0.50. Among the neglected effects sized, weak adsorption of a single candidate changes the probabilities most, by up to 0.23 if the errors of X and Y are kept and only the predicted T_r is shifted. Carrying the errors through the coverage equation lowers this to about 0.20.

## Program and output

```python
"""Probability that a precursor belongs to the Pareto front.

Result under test: for independent candidates,
  P_i = E_{F_i} prod_{j != i} [1 - H_j(F_i)],   H_j(x) = P(F_j <= x),
where F = (T_v, -T_d, T_r) is minimised and
  T_v = temperature of 1 Torr vapour pressure,
  T_d = temperature of 1 % decomposition in 1 s,
  T_r = temperature of 99 % surface reaction in 1 s.
Each temperature is a ratio X/Y: X is an energy (J/mol), Y an entropy-like
term (J/mol/K). Their prediction errors are Gaussian with covariance cov.
All candidates are models with round parameters, not real compounds.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.stats import norm

R = const.R
names = list("ABCDEFGH")
N = len(names)
# vaporisation enthalpy, decomposition barrier, surface barrier (kJ/mol)
energy = np.array([[62, 150, 96], [66, 158, 102], [64, 154, 95],
                   [72, 172, 110], [80, 157, 118], [78, 173, 118],
                   [68, 156, 104], [74, 170, 111]], float)
entropy_vap = np.array([128, 132, 128, 138, 138, 140, 132, 138], float)
prefactor, duration = 1e13, 1.0            # 1/s, s
p_standard = 1e5 / const.torr              # Torr
p_target = 1.0                             # Torr
decomposed, unreacted = 0.01, 0.01
need_d = -np.log(1 - decomposed)           # required rate constant * time
need_r = -np.log(unreacted)

mean_x = 1e3 * energy
mean_y = np.column_stack([
    entropy_vap + R * np.log(p_standard / p_target),
    np.full(N, R * np.log(prefactor * duration / need_d)),
    np.full(N, R * np.log(prefactor * duration / need_r))])
decades = 0.3                              # error of log10(prefactor)
sd_x = np.tile([2e3, 4e3, 4e3], (N, 1))
sd_y = np.tile([4.0, R * np.log(10) * decades, R * np.log(10) * decades], (N, 1))
corr_xy = np.array([0.6, 0.0, 0.0])
cov = corr_xy * sd_x * sd_y
sign = np.array([1.0, -1.0, 1.0])          # stability is maximised
T = mean_x / mean_y


def pareto_front(cost):
    """Lexicographic scan; every column of cost is minimised."""
    order = np.lexsort(cost.T[::-1])
    kept = []
    for i in order:
        if not any(np.all(cost[j] <= cost[i]) and np.any(cost[j] < cost[i])
                   for j in kept):
            kept.append(i)
    flags = np.zeros(len(cost), bool)
    flags[kept] = True
    return flags


def ratio_cdf(t, mx, sx, my, sy, c):
    return norm.cdf((t * my - mx) / np.sqrt(sx**2 + t**2 * sy**2 - 2 * t * c))


def ratio_quantile(z, mx, sx, my, sy, c):
    """Value of X/Y whose distribution function equals Phi(z)."""
    q = my**2 * sx**2 + mx**2 * sy**2 - 2 * mx * my * c \
        - z**2 * (sx**2 * sy**2 - c**2)
    return (mx * my - z**2 * c + z * np.sqrt(q)) / (my**2 - z**2 * sy**2)


def membership(mx, sx, my, sy, c, nodes=53):
    """Membership probabilities and pair[j, i] = P(j dominates i)."""
    z = np.linspace(-6.5, 6.5, nodes)
    w = norm.pdf(z)
    w /= w.sum()
    prob, pair = np.zeros(N), np.zeros((N, N))
    for i in range(N):
        t = [ratio_quantile(z, mx[i, k], sx[i, k], my[i, k], sy[i, k], c[i, k])
             for k in range(3)]
        survive = np.ones((nodes, nodes, nodes))
        for j in range(N):
            if j == i:
                continue
            g = []
            for k in range(3):
                below = ratio_cdf(t[k], mx[j, k], sx[j, k], my[j, k],
                                  sy[j, k], c[j, k])
                g.append(below if sign[k] > 0 else 1 - below)
            survive *= 1 - g[0][:, None, None] * g[1][None, :, None] * g[2]
            pair[j, i] = np.prod([w @ gk for gk in g])
        prob[i] = survive @ w @ w @ w
    return prob, pair


def sample_temperatures(rng, n, shared_sd=0.0, corr_barriers=0.0):
    """Draw energies and entropies, then form the temperatures."""
    zx = rng.standard_normal((n, N, 3))
    zy = rng.standard_normal((n, N, 3))
    zx[..., 2] = corr_barriers * zx[..., 1] \
        + np.sqrt(1 - corr_barriers**2) * zx[..., 2]
    zy = corr_xy * zx + np.sqrt(1 - corr_xy**2) * zy
    bias = shared_sd * rng.standard_normal((n, 1, 3))
    return (mean_x + sd_x * zx + bias) / (mean_y + sd_y * zy)


def sampled_membership(temps):
    """Direct dominance count in every sample."""
    cost = [[np.ascontiguousarray(sign[k] * temps[:, i, k]) for k in range(3)]
            for i in range(N)]
    on_front = np.ones((len(temps), N), bool)
    for i in range(N):
        for j in range(N):
            if j != i:
                on_front[:, i] &= ~((cost[j][0] <= cost[i][0])
                                    & (cost[j][1] <= cost[i][1])
                                    & (cost[j][2] <= cost[i][2]))
    return on_front


rng = np.random.default_rng(7)

# Temperatures from their definitions
for i in range(N):
    t_vap = brentq(lambda t: np.log(p_standard / p_target)
                   - mean_x[i, 0] / (R * t) + entropy_vap[i] / R, 200, 700)
    assert abs(t_vap - T[i, 0]) < 1e-6
    for k, left in ((1, 1 - decomposed), (2, unreacted)):
        rate = prefactor * np.exp(-mean_x[i, k] / (R * T[i, k]))
        sol = solve_ivp(lambda s, y: -rate * y, (0, duration), [1.0],
                        rtol=1e-9, atol=1e-12)
        assert abs(sol.y[0, -1] - left) < 1e-6

# Scan against brute force, with ties and duplicates; increasing maps
for _ in range(100):
    pts = rng.integers(0, 6, (25, 3)).astype(float)
    brute = np.array([not any(np.all(q <= p) and np.any(q < p) for q in pts)
                      for p in pts])
    assert np.array_equal(pareto_front(pts), brute)
    mapped = np.column_stack([np.exp(pts[:, 0]), pts[:, 1]**3, 5 + pts[:, 2]])
    assert np.array_equal(pareto_front(mapped), brute)
front = pareto_front(sign * T)

# Distribution of a ratio against quadrature over the denominator
mx, sx, my, sy, rho = 70.0, 5.0, 0.19, 0.03, 0.6
for t in (300.0, 370.0, 450.0):
    direct = quad(lambda u: norm.pdf(u) * norm.cdf(
        (t * (my + sy * u) - mx - rho * sx * u) / (sx * np.sqrt(1 - rho**2))),
        -6.3, 8, epsabs=1e-10)[0]
    assert abs(direct - ratio_cdf(t, mx, sx, my, sy, rho * sx * sy)) < 1e-6
for z in (-2.0, 0.5, 3.0):
    t = ratio_quantile(z, mx, sx, my, sy, rho * sx * sy)
    assert abs(ratio_cdf(t, mx, sx, my, sy, rho * sx * sy) - norm.cdf(z)) < 1e-9

# Membership formula against direct sampling
prob, pair = membership(mean_x, sd_x, mean_y, sd_y, cov)
coarse, _ = membership(mean_x, sd_x, mean_y, sd_y, cov, nodes=35)
assert np.max(abs(prob - coarse)) < 1e-5
draws = 200000
temps = sample_temperatures(rng, draws)
on_front = sampled_membership(temps)
mc = on_front.mean(axis=0)
mc_error = 0.5 / np.sqrt(draws)            # largest possible standard error
assert np.max(abs(mc - prob)) < 5 * mc_error
spread = np.sqrt(sd_x**2 + T**2 * sd_y**2 - 2 * T * cov) / mean_y
assert np.max(abs(temps.std(axis=0) / spread - 1)) < 0.015

# Bounds from pairwise dominance, and a case where the lower one fails
naive = np.prod(1 - pair, axis=0)
upper = np.min(1 - pair, axis=0)
assert np.all(naive <= prob + 1e-9) and np.all(prob <= upper + 1e-9)
z = rng.standard_normal(draws)
opposed = np.column_stack([z, -z])         # opposed errors in one candidate
beaten = [np.all(np.array(r) <= opposed, axis=1)
          for r in ((0.5, -10.0), (-10.0, 0.5))]
opposed_true = np.mean(~beaten[0] & ~beaten[1])
opposed_naive = (1 - beaten[0].mean()) * (1 - beaten[1].mean())
assert opposed_true < opposed_naive - 0.05

# Small errors reproduce the point front
s = 0.02
sharp, _ = membership(mean_x, s * sd_x, mean_y, s * sd_y, s**2 * cov)
assert np.max(abs(sharp - front)) < 1e-6
assert prob[~front].max() > prob[front].min()

# Shortlist rule: drop the two least probable candidates
dropped = np.argsort(prob)[:2]
missed = on_front[:, dropped].any(axis=1).mean()
missed_bound = prob[dropped].sum()
assert prob[dropped].max() - 5 * mc_error < missed
assert missed < missed_bound + 5 * mc_error
same_front = np.all(on_front == front, axis=1).mean()

# Shared bias nearly cancels; the same error taken as independent does not
bias_sd = 6e3
shared = sampled_membership(sample_temperatures(rng, draws, bias_sd)).mean(axis=0)
wrong, _ = membership(mean_x, np.hypot(sd_x, bias_sd), mean_y, sd_y, cov)
change_shared = np.max(abs(shared - prob))
change_wrong = np.max(abs(wrong - prob))
assert change_shared < 0.02 and change_wrong > 5 * change_shared

# Neglected effects
corr_b = 0.6
linked = sampled_membership(
    sample_temperatures(rng, draws, 0.0, corr_b)).mean(axis=0)
wide, _ = membership(mean_x, 1.5 * sd_x, mean_y, 1.5 * sd_y, 2.25 * cov)


def effect(new_t, k):
    """Shift range (K) and largest change of P, errors of X and Y kept."""
    shifted = mean_x.copy()
    shifted[:, k] = new_t * mean_y[:, k]
    new_prob, _ = membership(shifted, sd_x, mean_y, sd_y, cov)
    shift = new_t - T[:, k]
    return shift.min(), shift.max(), np.max(abs(new_prob - prob))


heat_cap, t_ref = -80.0, 298.15            # J/mol/K, K
t_cp = np.array([brentq(
    lambda t: mean_x[i, 0] + heat_cap * (t - t_ref)
    - t * (mean_y[i, 0] + heat_cap * np.log(t / t_ref)), 250, 600)
    for i in range(N)])
wavenumber = 1000.0                        # imaginary frequency, 1/cm
quantum_t = const.h * const.c * 100 * wavenumber / const.k
t_tunnel = np.array([brentq(
    lambda t: np.log((1 + (quantum_t / t)**2 / 24) * prefactor * duration
                     / need_r) - mean_x[i, 2] / (R * t), 250, 900)
    for i in range(N)])
mass = 0.3 / const.N_A                     # kg per molecule
sites = 3e18                               # 1/m^2


def coverage(t, e_ads):
    flux = p_target * const.torr / np.sqrt(2 * np.pi * mass * const.k * t)
    load = flux * np.exp(e_ads / (R * t)) / prefactor / sites
    return load / (1 + load)


def t_react_adsorption(e_ads):
    return np.array([brentq(
        lambda t: np.log(coverage(t, e_ads) * prefactor * duration / need_r)
        - mean_x[i, 2] / (R * t), 250, 900) for i in range(N)])


t_strong, t_weak = t_react_adsorption(80e3), t_react_adsorption(60e3)
d = names.index("D")
t_mixed = t_strong.copy()
t_mixed[d] = t_weak[d]
month = 30 * const.day
loss = 1 - np.exp(-month * prefactor * np.exp(-mean_x[:, 1] / (R * T[:, 0])))

print("Inputs: dHvap, Ed, Er (kJ/mol); dSvap (J/mol/K)")
for i in range(N):
    print(f" {names[i]} {energy[i, 0]:.0f} {energy[i, 1]:.0f} "
          f"{energy[i, 2]:.0f}; {entropy_vap[i]:.0f}")
print(f"Prefactor {prefactor:.0e} 1/s, time {duration:.0f} s, "
      f"p {p_target:.0f} Torr, p0 {p_standard:.2f} Torr")
print("Error sd of dHvap, Ed, Er (kJ/mol):", sd_x[0] / 1e3)
print(f"Error sd: dSvap {sd_y[0, 0]:.1f} J/mol/K, log10 A {decades}, "
      f"corr(dH,dS) {corr_xy[0]}")
print("Y for T_v, T_d, T_r of D (J/mol/K):", np.round(mean_y[d], 2))
print("T_v, T_d, T_r, window T_d-T_r (K); 30-day source loss (%); front")
for i in range(N):
    print(f" {names[i]} {T[i, 0]:.1f} {T[i, 1]:.1f} {T[i, 2]:.1f} "
          f"{T[i, 1] - T[i, 2]:.1f}; {100 * loss[i]:.3f}; "
          f"{'yes' if front[i] else 'no'}")
print("Spread of T_v, T_d, T_r of D (K):", np.round(spread[d], 1))
print("P(front): formula, sampled, pair product, upper bound, 1.5x errors")
for i in range(N):
    print(f" {names[i]} {prob[i]:.3f} {mc[i]:.3f} {naive[i]:.3f} "
          f"{upper[i]:.3f} {wide[i]:.3f}")
print(f"P(D dominates H) {pair[d, 7]:.3f}, P(D dominates F) {pair[d, 5]:.3f}, "
      f"P(H dominates F) {pair[7, 5]:.3f}")
print(f"Samples {draws}, largest standard error {mc_error:.4f}")
print(f"Front size: point {front.sum()}, expected {prob.sum():.2f}")
print(f"P(sampled front equals point front) {same_front:.3f}")
print("Dropped:", " ".join(names[i] for i in dropped),
      f"P(miss) {missed:.3f}, bound {missed_bound:.3f}")
print(f"Opposed errors: true {opposed_true:.3f}, product {opposed_naive:.3f}")
print(f"Bias sd {bias_sd / 1e3:.0f} kJ/mol, max change of P: shared "
      f"{change_shared:.3f}, as independent {change_wrong:.3f}")
print(f"Ed-Er error correlation {corr_b}: max change of P "
      f"{np.max(abs(linked - prob)):.3f}")
print("Neglected effects: shift min, max (K); max change of P, X, Y errors kept")
for label, new_t, k in (
        (f"T_v, heat capacity {heat_cap:.0f} J/mol/K from {t_ref} K", t_cp, 0),
        (f"T_r, tunnelling {wavenumber:.0f} 1/cm", t_tunnel, 2),
        ("T_r, adsorption 80 kJ/mol", t_strong, 2),
        ("T_r, adsorption 60 kJ/mol", t_weak, 2),
        ("T_r, 60 for D, 80 for the rest", t_mixed, 2)):
    low, high, change = effect(new_t, k)
    print(f" {label}: {low:.1f}, {high:.1f}; {change:.3f}")
print(f"Coverage of D at its T_r: {coverage(T[d, 2], 80e3):.3f} (80 kJ/mol), "
      f"{coverage(T[d, 2], 60e3):.3f} (60 kJ/mol)")
print(f"Adsorption model: {mass * const.N_A * 1e3:.0f} g/mol, "
      f"{sites * 1e-18:.0f} sites/nm2")
print("tests ok")
```

Output:

```
Inputs: dHvap, Ed, Er (kJ/mol); dSvap (J/mol/K)
 A 62 150 96; 128
 B 66 158 102; 132
 C 64 154 95; 128
 D 72 172 110; 138
 E 80 157 118; 138
 F 78 173 118; 140
 G 68 156 104; 132
 H 74 170 111; 138
Prefactor 1e+13 1/s, time 1 s, p 1 Torr, p0 750.06 Torr
Error sd of dHvap, Ed, Er (kJ/mol): [2. 4. 4.]
Error sd: dSvap 4.0 J/mol/K, log10 A 0.3, corr(dH,dS) 0.6
Y for T_v, T_d, T_r of D (J/mol/K): [193.04 287.13 236.18]
T_v, T_d, T_r, window T_d-T_r (K); 30-day source loss (%); front
 A 338.7 522.4 406.5 115.9; 0.019; yes
 B 352.9 550.3 431.9 118.4; 0.011; yes
 C 349.6 536.3 402.2 134.1; 0.026; yes
 D 373.0 599.0 465.7 133.3; 0.002; yes
 E 414.4 546.8 499.6 47.2; 34.412; no
 F 399.9 602.5 499.6 102.9; 0.066; yes
 G 363.6 543.3 440.3 103.0; 0.100; no
 H 383.3 592.1 470.0 122.1; 0.018; no
Spread of T_v, T_d, T_r of D (K): [ 8.4 18.4 20.4]
P(front): formula, sampled, pair product, upper bound, 1.5x errors
 A 0.909 0.910 0.904 0.924 0.863
 B 0.772 0.772 0.745 0.851 0.722
 C 0.864 0.863 0.855 0.898 0.820
 D 0.933 0.933 0.927 0.966 0.824
 E 0.020 0.020 0.002 0.141 0.063
 F 0.504 0.504 0.433 0.613 0.512
 G 0.461 0.462 0.378 0.690 0.489
 H 0.684 0.684 0.661 0.727 0.644
P(D dominates H) 0.273, P(D dominates F) 0.387, P(H dominates F) 0.266
Samples 200000, largest standard error 0.0011
Front size: point 5, expected 5.15
P(sampled front equals point front) 0.045
Dropped: E G P(miss) 0.472, bound 0.481
Opposed errors: true 0.386, product 0.480
Bias sd 6 kJ/mol, max change of P: shared 0.002, as independent 0.142
Ed-Er error correlation 0.6: max change of P 0.055
Neglected effects: shift min, max (K); max change of P, X, Y errors kept
 T_v, heat capacity -80 J/mol/K from 298.15 K: 1.2, 9.7; 0.008
 T_r, tunnelling 1000 1/cm: -6.1, -5.3; 0.001
 T_r, adsorption 80 kJ/mol: 0.0, 2.6; 0.006
 T_r, adsorption 60 kJ/mol: 7.4, 136.3; 0.052
 T_r, 60 for D, 80 for the rest: 0.0, 79.3; 0.235
Coverage of D at its T_r: 0.967 (80 kJ/mol), 0.144 (60 kJ/mol)
Adsorption model: 300 g/mol, 3 sites/nm2
tests ok
```
